ESHELBY'S ENERGY-MOMENTUM TENSOR AS A NOETHER CURRENT

1. Premises and conventions

An elastic body occupies a reference region B with Cartesian coordinates X_K. A deformation carries the material point X to x_i = χ_i(X), with gradient F_iJ = ∂χ_i/∂X_J. Repeated indices are summed, ∂_J means ∂/∂X_J along the actual field, and both sets of coordinates refer to the same Cartesian axes.

The premises are as follows.

(a) The body is hyperelastic. Its energy per unit reference volume is a smooth function W(F, X). The second argument describes the material itself: a graded composition or a defect makes W depend on X even at fixed F.

(b) The first Piola-Kirchhoff stress is P_iJ = ∂W/∂F_iJ.

(c) The problem is static and there are no body forces. On a part S_T of the boundary a fixed traction T_i per unit reference area acts. On the rest χ is prescribed.

(d) χ is twice continuously differentiable.

The total potential energy is

Π[χ] = ∫_B W(F, X) dV − ∫_{S_T} T_i χ_i dA.   (1)

Let η_i be a variation that vanishes where χ is prescribed. Equilibrium means that the first variation is zero:

∫_B P_iJ ∂_J η_i dV − ∫_{S_T} T_i η_i dA = 0.

Integration by parts and the arbitrariness of η give

∂_J P_iJ = 0 in B,   P_iJ N_J = T_i on S_T,   (2)

where N is the outward unit normal in the reference configuration.

Two derivatives of W with respect to position must be kept apart. The explicit derivative (∂W/∂X_K)_exp is taken at fixed F. The total derivative follows the field:

∂_K W = (∂W/∂X_K)_exp + P_iJ ∂_K F_iJ.   (3)

2. Translation of the material coordinates

Let D be a region whose closure lies inside B, and let a be a constant vector. For small ε, shift the region and the field together through the material:

D_ε = D + εa,   χ^ε_i(X) = χ_i(X − εa).

The gradient of the shifted field at X is F(X − εa). The energy in the shifted region is therefore

E(ε) = ∫_{D_ε} W(F(X − εa), X) dV.   (4)

Its derivative at ε = 0 can be found in two ways.

First evaluation. The substitution X = Y + εa turns (4) into

E(ε) = ∫_D W(F(Y), Y + εa) dV.

Only the explicit argument now contains ε, so

E′(0) = a_K ∫_D (∂W/∂X_K)_exp dV.   (5)

If W has no explicit dependence on X, E(ε) is constant. This is the invariance of the energy under translation of the material coordinates.

Second evaluation. Differentiate (4) in its original form. The moving boundary contributes the flux of W carried with velocity a. At a fixed point the field changes at the rate ∂χ^ε_i/∂ε = −a_K F_iK, so its gradient changes at the rate −a_K ∂_J F_iK. Hence

E′(0) = ∮_{∂D} W a_J N_J dA − ∫_D P_iJ a_K ∂_J F_iK dV.

The product rule gives

P_iJ ∂_J F_iK = ∂_J(F_iK P_iJ) − F_iK ∂_J P_iJ,

and the divergence theorem then yields

E′(0) = a_K ∮_{∂D} (W δ_KJ − F_iK P_iJ) N_J dA + a_K ∫_D F_iK ∂_J P_iJ dV.   (6)

The bracket defines the energy-momentum tensor

Σ_KJ = W δ_KJ − F_iK P_iJ,   or   Σ = W I − FᵀP.   (7)

The first index names the direction of the material translation, and the second is contracted with the surface normal. The divergence is accordingly taken on the second index.

Equations (5) and (6) are equal for every constant a. On an equilibrium field the last term of (6) vanishes by (2), leaving

∮_{∂D} Σ_KJ N_J dA = ∫_D (∂W/∂X_K)_exp dV.   (8)

Since D is arbitrary and the integrands are continuous,

∂_J Σ_KJ = (∂W/∂X_K)_exp.   (9)

Direct differentiation confirms this. From (7),

∂_J Σ_KJ = ∂_K W − P_iJ ∂_J F_iK − F_iK ∂_J P_iJ.

Because F is a gradient, ∂_J F_iK = ∂_K F_iJ. Inserting (3) cancels the two terms in P_iJ ∂_K F_iJ, and (2) removes the last term.

For a material without explicit position dependence, the right side of (9) is zero. Each of the three rows of Σ is then a conserved current, one for each independent translation: it is the Noether current of material homogeneity. In a graded material the symmetry is broken, and the explicit gradient of W is the source of the current.

3. The force on a defect

Let a defect be labelled by a position ξ in the reference configuration, and write

W(F, X; ξ) = W⁰(F, X) + w(F, X − ξ).   (10)

W⁰ is the energy density of the material without the defect, and it may be graded. The defect part w vanishes outside a small core around ξ, and the core lies inside B. Moving the defect changes ξ at fixed W⁰, fixed T_i and fixed prescribed boundary values.

For each ξ let χ(X; ξ) be the equilibrium field, assumed differentiable in ξ. The equilibrium potential energy Π(ξ) then depends on ξ explicitly through w, and implicitly through χ. The implicit part is the first variation of Π with η_i = ∂χ_i/∂ξ_K. This η vanishes where χ is prescribed, so it is admissible and the implicit part is zero. The force is therefore

f_K = −dΠ/dξ_K = −∫_B ∂w(F, X − ξ)/∂ξ_K dV = ∫_B (∂w/∂X_K)_exp dV.   (11)

The last step uses the fact that w contains X and ξ through their difference.

Let a closed surface S bound a region D that contains the core. By (10), the source in (8) is the sum of a background part and a defect part. Equation (11) identifies the defect part, and

f_K = ∮_S Σ_KJ N_J dA − ∫_D (∂W⁰/∂X_K)_exp dV.   (12)

If W⁰ is homogeneous, the volume term vanishes and the flux of Σ through S is the force on the enclosed defect. If W⁰ is graded, the flux also counts the grading inside S, and the volume term must be subtracted. The left side of (12) does not refer to S, so the difference is the same for every S that encloses the core.

4. Small-strain form

In linearised elasticity the field is the displacement u_i(x), the two configurations are not distinguished in the equations, and the energy density is W(∇u, x). It depends on ∇u through the strain ε_ij = (u_i,j + u_j,i)/2, where a comma denotes differentiation. The stress is σ_ij = ∂W/∂u_i,j, and equilibrium reads σ_ij,j = 0.

Sections 2 and 3 used F as the gradient of the field and P as the derivative of W with respect to that gradient. The same steps therefore hold with u, ∇u and σ in place of χ, F and P:

Σ_kj = W δ_kj − σ_ij u_i,k,   Σ_kj,j = (∂W/∂x_k)_exp.   (13)

The change from χ to u is consistent with the finite theory. There F_iK = δ_iK + ∂_K u_i, so that

W δ_KJ − F_iK P_iJ = (W δ_KJ − P_iJ ∂_K u_i) − P_KJ.

The extra term P_KJ has zero divergence by (2). Its flux through the boundary of D is zero as well, so both tensors give the same force.

For a linear material with graded moduli, W⁰ = ½ C_ijlm(x) ε_ij ε_lm, and the background source is

(∂W⁰/∂x_k)_exp = ½ C_ijlm,k ε_ij ε_lm.   (14)

5. The elastic dipole

An elastic dipole is a defect whose energy is linear in the strain at its core. Let P_ij, with two lower-case indices, now denote its constant symmetric dipole tensor, which has the dimension of energy. Take

w = −P_ij g(x − ξ) ε_ij,   ∫ g dV = 1,   (15)

with g continuously differentiable and zero outside the core. Equation (11) gives

f_k = −P_ij ∫ g_,k(x − ξ) ε_ij dV = P_ij ∫ g(x − ξ) ε_ij,k dV,   (16)

where the second form follows by parts, since g vanishes on the boundary of B.

The strain in (16) includes the dipole's own field. To separate it, write u = u⁰ + v. Here u⁰ is the equilibrium displacement under the same loads without the dipole. The part v is due to the dipole. It vanishes where u is prescribed, and the loads do no first-order work beyond that already balanced by u⁰. Because u⁰ makes the defect-free potential stationary, the terms linear in v from that potential cancel:

Π = Π⁰ + ½ ∫ C_ijlm ε_ij(v) ε_lm(v) dV − P_ij ∫ g [ε⁰_ij + ε_ij(v)] dV.

Stationarity with respect to v, tested with v itself as the variation, gives

∫ C_ijlm ε_ij(v) ε_lm(v) dV = P_ij ∫ g ε_ij(v) dV.

Therefore

Π(ξ) = Π⁰ − P_ij ∫ g ε⁰_ij dV − ½ P_ij ∫ g ε_ij(v) dV.   (17)

The force has two parts:

f_k = P_ij ∫ g ε⁰_ij,k dV + ½ ∂/∂ξ_k [P_ij ∫ g ε_ij(v) dV].   (18)

The first part is the action of the applied field. When the core shrinks to the point ξ and the gradient of ε⁰ is continuous there, it tends to

f_k = P_ij ε⁰_ij,k(ξ).   (19)

The second part is the self-force. In an unbounded body with uniform moduli and a decaying v, the field v is a function of x − ξ, so the integral in brackets does not depend on ξ and the self-force is zero. The flux of Σ through a surface around the dipole then equals the right side of (19) in the point limit. In a graded body the self-energy can change with position, and both parts of (18) must be kept.

6. A graded SiGe layer

Consider a model of a SiGe layer in which the Ge fraction rises linearly along z, from zero at z = 0 to x_H at z = H. The cube axes are parallel to the coordinate axes. The layer is laterally unbounded, it is clamped at z = 0, and a uniform normal stress s acts on its top face. The misfit strain is set to zero in this model, so that the composition enters through the moduli alone.

The defects form a plane sheet at z = ξ with n isotropic dipoles P_ij = P δ_ij per unit area, spread uniformly in the plane. With p = nP, the sheet is described by the profile

g(z − ξ) = [1 + cos(π(z − ξ)/b)]/(2b) for |z − ξ| < b, and zero otherwise.

Its integral over z is 1. The whole sheet is displaced as one defect.

The displacement is u = (0, 0, u(z)), with the single strain e = du/dz. Let C(z) be the local modulus C₁₁. The energy density is W = ½Ce² − pge, and the normal stress is σ₃₃ = Ce − pg. The shear stresses vanish and the lateral stresses depend on z alone, so equilibrium reduces to σ₃₃ = s throughout the layer. Thus

e = (s + pg)/C.   (20)

Per unit area, the potential energy is ∫(W − se) dz, because u(0) = 0 makes the load term −s u(H) = −∫ s e dz. With (20),

Π(ξ) = −∫₀ᴴ (s + pg)²/(2C) dz.   (21)

The term in s² does not depend on ξ. Differentiating the others and integrating by parts gives the force per unit area

f = −dΠ/dξ = −∫ (C′/C²)(s p g + ½ p² g²) dz,   C′ = dC/dz.   (22)

The first term is the applied part, since e⁰ = s/C has the gradient −sC′/C². The second is the self-force. It has the sign of −C′ and drives the sheet toward the softer side, whatever the signs of s and P.

The same force follows from (12). Take a box with faces parallel to the layer at z₁ and z₂, on either side of the core. Its side walls carry no flux, because Σ₃₁ = −σ₃₁e = 0 and likewise Σ₃₂ = 0. Outside the core, Σ₃₃ = ½Ce² − se = −s²/(2C). The flux per unit area is

Φ = −(s²/2)[1/C(z₂) − 1/C(z₁)] = ½ ∫ s² C′/C² dz.   (23)

By (14) and (20), the background term is

V = ½ ∫ C′e² dz = ½ ∫ C′(s + pg)²/C² dz,   (24)

with both integrals taken from z₁ to z₂. The difference Φ − V is (22). The flux Φ contains no p: in this plane geometry the force on the sheet enters through the volume term.

For a linear C(z), set t = (z − ξ)/b, G(t) = (1 + cos πt)/2 and κ = bC′/C(ξ). Then C = C(ξ)(1 + κt) in the core, and (22) becomes

f = −[C′/C(ξ)²] [s p J₁ + p² J₂/(2b)],   (25)

J₁ = ∫ G/(1 + κt)² dt,   J₂ = ∫ G²/(1 + κt)² dt,

with t running from −1 to 1. For κ → 0 these integrals tend to 1 and 3/4.

Numerical illustration. The layer has H = 200 nm and x_H = 0.5. The sheet lies at ξ = 100 nm with n = 10¹⁴ cm⁻², and the top face is under compression, s = −1 GPa. The model assumes C = 160 GPa at zero Ge fraction and a decrease of C linear in the Ge fraction, with an assumed slope of 40 GPa per unit fraction. It also assumes P = 5 eV and a core half-width b = 2 nm.

These inputs give C(H) = 140 GPa and C(ξ) = 150 GPa. The strain at ξ without the sheet is −0.667 percent, and κ = −0.00133. Equation (25) then yields, with positive values pointing toward the top face:

applied part: −3.56 kPa
self-force: 0.535 kPa
total force f: −3.03 kPa

The applied part pushes the sheet toward the stiffer bottom, where the compression is weaker. The self-force opposes it. Divided by n, the total is −1.89 × 10⁻⁵ eV/nm per dipole.

For a box that spans the whole layer, the flux is Φ = −446.43 kPa and the background term is V = −443.40 kPa. Their difference is the total force f. The flux alone is more than a hundred times larger in magnitude than f, so in this graded layer it cannot be read as the force on the defect sheet.